# Interband strengths along c for wurtzite valence states with spin-orbit coupling, part 2

We seek the relative strengths, for light polarized along the $c$ axis ($z$) of a wurtzite crystal, of transitions from the three highest valence pairs to the lowest conduction state $|c\rangle$. States are at $\mathbf k=0$ unless stated. The algebra uses atomic units; numerical energies are in eV, measured from the spin-free $Z$ level.

The real orbital states $X,Y,Z$ transform as the coordinates, and $c$ is invariant under the point group $C_{6v}$. With spin, the valence triplet gives six states, treated as a closed sextet, with
$$H=\Delta_1L_z^2+\Delta_2L_z\sigma_z+\Delta_3(L_x\sigma_x+L_y\sigma_y).$$
Here $\Delta_1$ is the crystal-field splitting, $\Delta_2$ and $\Delta_3\neq0$ are the axial and transverse spin-orbit constants, $\sigma_j$ are Pauli matrices, and $L_j$ are the orbital angular-momentum matrices on $X,Y,Z$, with $L_zX=iY$, $L_zY=-iX$, $L_zZ=0$.

With $P_z=\langle c|p_z|Z\rangle$, the strength of a degenerate (Kramers) pair $|v,1\rangle,|v,2\rangle$ is
$$F_z(v)=\frac{1}{2|P_z|^2}\sum_{s=\uparrow,\downarrow}\sum_{\nu=1}^{2}\left|\langle c\,s|p_z|v,\nu\rangle\right|^2 .$$
The operator $p_z$ conserves spin and does not connect $c$ to $X$ or $Y$.

Let $w_\pm=\mp(X\pm iY)/\sqrt2$ and $J_z=L_z+\sigma_z/2$. The $\Gamma_9$ pair, $w_+\uparrow$ and $w_-\downarrow$, has $J_z=\pm3/2$ and
$$E_9=\Delta_1+\Delta_2,\qquad F_z(\Gamma_9)=0 .$$

The upper and lower $\Gamma_7$ pairs, $\Gamma_{7\pm}$, have $J_z=\pm1/2$ and energies $E_\pm$, the roots of
$$E^2-(\Delta_1-\Delta_2)E-2\Delta_3^2=0 .$$
With
$$\delta=\frac{\Delta_1-\Delta_2}{2},\qquad R=\sqrt{\delta^2+2\Delta_3^2},$$
they satisfy
$$E_\pm=\delta\pm R,\qquad E_+E_-=-2\Delta_3^2,\qquad E_+>0>E_- .$$
Their normalized eigenvectors $(a,b)$, real and written $(a_\pm,b_\pm)$ when the root is specified, refer to the basis $(w_+\downarrow,Z\uparrow)$ or equally $(w_-\uparrow,Z\downarrow)$, with
$$a^2+b^2=1,\qquad b^2=\frac{2\Delta_3^2}{E^2+2\Delta_3^2}.$$

### 10. The strengths and their sum

The two members of a $\Gamma_7$ pair are
$$a\,w_+\downarrow+b\,Z\uparrow,\qquad a\,w_-\uparrow+b\,Z\downarrow .$$
Light along $c$ sees the $Z$ parts. The first member reaches the spin-up conduction state with amplitude $bP_z$, and the second reaches the spin-down state with the same amplitude. The sum of squares is $2b^2|P_z|^2$, hence
$$F_z=b^2 .$$

For the upper root, replace $2\Delta_3^2$ by $-E_+E_-$:
$$F_z(\Gamma_{7+})=\frac{-E_+E_-}{E_+^2-E_+E_-}=\frac{-E_-}{E_+-E_-}.$$
For the lower root,
$$F_z(\Gamma_{7-})=\frac{-E_+E_-}{E_-^2-E_+E_-}=\frac{-E_+}{E_--E_+}=\frac{E_+}{E_+-E_-}.$$
Both are positive because $E_-$ is negative. Their sum is
$$F_z(\Gamma_{7+})+F_z(\Gamma_{7-})=\frac{E_+-E_-}{E_+-E_-}=1 .$$
Since the $\Gamma_9$ strength is zero, the total over the three valence pairs is also one.

The sum has a geometric reason. The two eigenvectors with $J_z=1/2$ are an orthonormal basis of the plane spanned by $w_+\downarrow$ and $Z\uparrow$. The squared projections of the unit vector $Z\uparrow$ onto them must add to one. Spin-orbit coupling divides the strength of the original $Z$ state between two levels; within the closed sextet it neither creates nor destroys strength.

Substituting $E_\pm=\delta\pm R$ gives an equivalent form,
$$F_z(\Gamma_{7\pm})=\frac12\left(1\mp\frac{\delta}{R}\right).$$

The strengths were tested against direct diagonalization of the six-state matrix for 60 random parameter sets. These had $\Delta_1$ between $-0.3$ and $0.3$ eV, and $\Delta_2,\Delta_3$ chosen separately between 0.002 and 0.03 eV. Energies and strengths agreed within a relative tolerance of $10^{-5}$ plus $10^{-9}$ absolute.

### 11. A reading from energy shifts

For a normalized eigenstate $|v\rangle$ of $H$, differentiate $E=\langle v|H|v\rangle$ with respect to $\Delta_1$. The terms from the change of $|v\rangle$ add to $E\,\partial\langle v|v\rangle/\partial\Delta_1$, which is zero. What remains is
$$\frac{\partial E}{\partial\Delta_1}=\langle v|L_z^2|v\rangle=1-F_z ,$$
because $L_z^2$ is one on $X,Y$ and zero on $Z$. Thus
$$F_z=1-\frac{\partial E}{\partial\Delta_1}.$$
A level that follows the crystal field fully has no strength along $c$; a level that ignores it has full strength. For $\Gamma_9$ the derivative is one and the strength is zero. The three energies add to $2\Delta_1$, so their derivatives add to two and the strengths add to $3-2=1$.

### 12. Light polarized across $c$

For comparison, let $P_\perp=\langle c|p_x|X\rangle$ and define $F_x$ as before, with $p_x$ and $P_\perp$ in place of $p_z$ and $P_z$. The $180^\circ$ rotation reverses $p_x$ and forbids $\langle c|p_x|Z\rangle$. The mirror $y\to-y$ forbids $\langle c|p_x|Y\rangle$. Each $w_\pm$ has an $X$ part of weight $1/2$. Therefore
$$F_x(\Gamma_9)=\frac12,\qquad F_x(\Gamma_{7\pm})=\frac{a_\pm^2}{2}=\frac{1-F_z(\Gamma_{7\pm})}{2}.$$
The total is $\frac12+\frac12(2-1)=1$. Since $F_z$ and $F_x$ have separate normalizations, comparing absolute intensities in the two polarizations also requires the ratio $|P_z|^2/|P_\perp|^2$.

### 13. Limits and level order

If $|\delta|\gg|\Delta_3|$, expansion of the square root gives $|\delta|/R\simeq1-\Delta_3^2/\delta^2$. The weaker $\Gamma_7$ strength is then
$$F_{\rm weak}\simeq\frac{\Delta_3^2}{2\delta^2}=\frac{2\Delta_3^2}{(\Delta_1-\Delta_2)^2}.$$
It belongs to the upper level for $\delta>0$ and to the lower one for $\delta<0$.

In the cubic limit, $\Delta_1=0$ and $\Delta_2=\Delta_3=\Delta>0$. Then $\delta=-\Delta/2$, $R=3\Delta/2$, $E_+=\Delta$ and $E_-=-2\Delta$. The strengths are $2/3$ and $1/3$. The $\Gamma_9$ level also lies at $\Delta$, so the upper level is fourfold and carries $2/3$ in all.

To find which level is highest, insert $E_9$ into the quadratic, which also equals $(E-E_+)(E-E_-)$:
$$(E_9-E_+)(E_9-E_-)=2\Delta_2(\Delta_1+\Delta_2)-2\Delta_3^2 .$$
If $E_9>0$, the second factor on the left is positive. Then $\Gamma_9$ is on top when
$$\Delta_2(\Delta_1+\Delta_2)>\Delta_3^2 .$$
If $E_9\le0$, the positive level $E_+$ is higher. For $\Delta_2=\Delta_3>0$, $\Gamma_9$ is therefore on top when $\Delta_1>0$.

### 14. Two wide-gap examples

The following inputs are rough typical values for GaN and AlN. Both use $\Delta_2=\Delta_3=0.006$ eV. For GaN the gap is 3.4 eV and $\Delta_1=0.010$ eV; for AlN they are 6.1 eV and $-0.200$ eV.

For GaN,
$$\delta=\frac{0.010-0.006}{2}=0.002\ \text{eV},$$
$$R=\sqrt{0.002^2+2(0.006)^2}=0.00872\ \text{eV}.$$
Thus $E_+=0.01072$ eV and $E_-=-0.00672$ eV, while $E_9=0.016$ eV. The strengths are
$$F_z(\Gamma_{7+})=\frac{0.00672}{0.01744}=0.385,\qquad F_z(\Gamma_{7-})=\frac{0.01072}{0.01744}=0.615 .$$
The lowest transition starts from $\Gamma_9$ and has no strength along $c$. The transitions from $\Gamma_9$, $\Gamma_{7+}$ and $\Gamma_{7-}$ lie at 3.400, 3.405 and 3.423 eV, or 364.7, 364.1 and 362.2 nm. The last digits show the spacing; the rough gap does not fix the absolute positions so closely.

For AlN, $\delta=-0.103$ eV and $R=0.10335$ eV. Hence $E_+=0.00035$ eV, $E_-=-0.20635$ eV and
$$F_z(\Gamma_{7+})=\frac{0.20635}{0.20670}=0.998,\qquad F_z(\Gamma_{7-})=\frac{0.00035}{0.20670}=0.002 .$$
The highest valence level is now $\Gamma_{7+}$ and is almost pure $Z$. Its transition is at 6.10 eV, or 203 nm. The other two are near 6.29 and 6.31 eV, or 197 nm. Light travelling along $c$ has its field across $c$, and for it the lowest AlN transition has $F_x=0.0008$. Light travelling across $c$ can have its field along $c$ and use the large $F_z$.

### 15. What the model leaves out

**Unequal spin-orbit constants.** Raising $\Delta_3$ by 20% at fixed $\Delta_1,\Delta_2$ changes the GaN upper strength from 0.385 to 0.404. The weak AlN strength rises from 0.0017 to 0.0024, as its approximate dependence on $\Delta_3^2$ implies.

**Strain.** Strain symmetric about $c$ shifts the $X,Y$ levels relative to $Z$, which replaces $\Delta_1$ by
$$\Delta_1+D_3\epsilon_{zz}+D_4(\epsilon_{xx}+\epsilon_{yy}).$$
Take rough deformation potentials $D_3=8$ eV and $D_4=-4$ eV for both materials, an in-plane strain of $-0.001$ and an axial strain of $0.0005$. The shift is $8(0.0005)-4(-0.002)=0.012$ eV. It exceeds the unstrained GaN value of $\Delta_1$, and $F_z(\Gamma_{7+})$ falls to 0.157. In AlN it stays at 0.998.

**Mixing with the conduction state.** Spin-orbit coupling can mix $c$ with $X$ and $Y$. For an assumed coupling constant of 0.006 eV, the sum of $F_z$ falls by $6\times10^{-6}$ in GaN and $2\times10^{-6}$ in AlN. This estimate keeps the $c$–$Z$ momentum element alone and omits distant bands.

**Oscillator strengths.** The inverse-energy factor lowers the ratio of the $\Gamma_{7-}$ to the $\Gamma_{7+}$ strength by 0.5% in GaN and 3.3% in AlN.

**Thermal wavevectors.** At 300 K, $kT=0.026$ eV, larger than the 0.005 eV between the two highest GaN levels. Carriers also occupy states away from $\mathbf k=0$. A wavevector across $c$ makes the $X$ and $Y$ energies unequal, and this couples $w_+$ to $w_-$ with the same spin. The former $\Gamma_9$ state thereby reaches the $\Gamma_7$ states and gains a $Z$ part. Direct couplings of $X$ and $Y$ to $Z$ also contribute. One is quadratic and acts at wavevectors oblique to $c$. Another, allowed because the crystal is polar, is linear in the wavevector component across $c$.

To size this, terms quadratic in $\mathbf k$ were added to the valence matrix. With $k_y=0$, the additions, in units of $1/2$ hartree with $k$ in atomic units, are
$$XX,YY:\ (A_2+A_4\pm A_5)k_x^2+(A_1+A_3)k_z^2,$$
$$ZZ:\ A_2k_x^2+A_1k_z^2,\qquad XZ:\ \sqrt2A_6k_xk_z .$$
This is a further model, with the rough constants listed in the numerical output. It omits the linear coupling. A linear constant of 0.1 eV Å between $w_\pm$ and $Z$ would raise the GaN average given below by about 0.01. The electron and hole energies measured from their band edges were set to add to $kT$. The highest GaN pair then has a direction-averaged $F_z$ of 0.12 instead of zero. For AlN the average is 0.997. These are values on one energy shell; weighting all wavevectors by the Boltzmann factor of the pair energy gives 0.119 for GaN and 0.995 for AlN. The GaN value is sensitive to the rough inputs: it falls to 0.07 for $\Delta_1=0.016$ eV and to 0.04 for $\Delta_1=0.022$ eV, and it becomes 0.14 or 0.10 if $A_5$ is changed from $-3.5$ to $-3.0$ or $-3.9$. Both values count only the $Z$ part of the valence states. The wavevector also mixes the conduction and valence states, which changes the GaN value by about 0.001 and lowers the AlN value to about 0.99.

**Excitons and fields.** The hydrogen-like exciton binding scale is about 0.036 eV in AlN with the rough inputs used here; measured values are larger, near 0.05 eV. In GaN it is roughly 0.020 to 0.025 eV, depending on whether the hole mass is taken at the band edge or at an energy of order $kT$. The GaN value is comparable with the valence spacings. That alone does not mix the valence levels, because at distances much larger than a unit cell the Coulomb attraction acts almost equally on $X$, $Y$ and $Z$; mixing needs the wavevector-dependent terms or short-range effects such as electron–hole exchange. The strengths found here are those of band edges, and exciton strengths need a separate calculation. An electric field $F$ sets a length $\ell$ at which the potential drop $F\ell$ equals the kinetic scale $1/(2\mu\ell^2)$, where $\mu$ is the reduced mass. The energy is $F\ell=(F^2/2\mu)^{1/3}$. At 1 MV/cm it is about 0.13 eV in GaN. In AlN, where the mass depends more on direction, it is about 0.14 eV for a field along $c$ and 0.11 eV for a field across $c$. The three GaN edges cannot then be expected to appear separately.

### 16. Comparison with real devices

The inputs are rough, and for GaN a change of $\Delta_1$ by about 0.01 eV matters, as the strain example shows. A GaN layer grown on a different crystal can be strained, and power and radio-frequency transistors can contain regions with fields of order 1 MV/cm. The assumption of an unstrained zone-centre state is therefore the weak one. The strain chosen here moves the upper GaN strength from 0.385 to 0.157, and thermal wavevectors move the highest-pair strength from zero to about 0.12 with the stated inputs, or to about 0.04 if $\Delta_1$ is 0.022 eV. For AlN, the strong preference of the lowest edge for light along $c$ survives both estimates, since $|\Delta_1|$ is much larger than the strain shift and $kT$. This holds for small strain only. With the same deformation potentials and strain ratio, the zone-centre strength of the highest level is 0.99 at an in-plane strain of $-0.010$ and 0.92 at $-0.015$; near $-0.017$ the shifted $\Delta_1$ changes sign, $\Gamma_9$ becomes the highest level and the preference is lost. The field energy at 1 MV/cm is not small compared with $|\Delta_1|$, and its effect on the polarization was not estimated. This conclusion is for bulk AlN with the stated parameters; it does not by itself give the polarization of an alloy or a quantum well.

## Calculated quantities

```
Temperature 300 K, kT = 0.0259 eV
In-plane strain -0.0010, axial strain 0.0005
Deformation potentials D3def, D4def = 8.0, -4.0 eV
Strain shift of D1 = 0.0120 eV; field = 1.0 MV/cm
--- GaN (rough inputs) ---
gap 3.40 eV, D1 0.010 eV, D2 = D3 = 0.0060 eV
electron mass 0.20 m0, permittivity 9.5
A1..A6 (hbar^2/2m0): -7.0 -0.5 6.5 -3.5 -3.5 -5.0
(D1-D2)/2 = 0.0020 eV, root = 0.00872 eV
G9  E = 0.01600 eV, Fz = 0.0000, Fx = 0.5000
    transition 3.4000 eV = 364.66 nm
G7+ E = 0.01072 eV, Fz = 0.3853, Fx = 0.3074
    transition 3.4053 eV = 364.09 nm
G7- E = -0.00672 eV, Fz = 0.6147, Fx = 0.1926
    transition 3.4227 eV = 362.24 nm
sum Fz = 1.0000, sum Fx = 1.0000
top level: G9
D3 = 1.2 D2: Fz(G7+) = 0.4036, Fz(G7-) = 0.5964
strained: Fz(G7+) = 0.1570, Fz(G7-) = 0.8430
S-XY spin-orbit mixing of 0.0060 eV: Fz sum loss 6.2e-06
1/energy factor lowers G7-/G7+ ratio by 0.51 %
top-pair Fz at thermal k: along c 0.0000, across c 0.1424
thermal k = 0.0338 1/angstrom, reduced mass 0.168 m0
top-pair Fz, mean over directions at thermal k = 0.1202
exciton binding scale 0.0253 eV, field broadening 0.1314 eV
--- AlN (rough inputs) ---
gap 6.10 eV, D1 -0.200 eV, D2 = D3 = 0.0060 eV
electron mass 0.30 m0, permittivity 9.0
A1..A6 (hbar^2/2m0): -4.0 -0.3 3.7 -1.8 -1.9 -2.5
(D1-D2)/2 = -0.1030 eV, root = 0.10335 eV
G9  E = -0.19400 eV, Fz = 0.0000, Fx = 0.5000
    transition 6.2943 eV = 196.98 nm
G7+ E = 0.00035 eV, Fz = 0.9983, Fx = 0.0008
    transition 6.1000 eV = 203.25 nm
G7- E = -0.20635 eV, Fz = 0.0017, Fx = 0.4992
    transition 6.3067 eV = 196.59 nm
sum Fz = 1.0000, sum Fx = 1.0000
top level: G7+
D3 = 1.2 D2: Fz(G7+) = 0.9976, Fz(G7-) = 0.0024
strained: Fz(G7+) = 0.9981, Fz(G7-) = 0.0019
S-XY spin-orbit mixing of 0.0060 eV: Fz sum loss 1.8e-06
1/energy factor lowers G7-/G7+ ratio by 3.28 %
thermal k = 0.0384 1/angstrom, reduced mass 0.217 m0
top-pair Fz, mean over directions at thermal k = 0.9973
exciton binding scale 0.0365 eV, field broadening 0.1206 eV
```
